## Problem

Spin-polarised electrons occupy a model ring of three identical semiconductor quantum dots, with one orthonormal orbital per dot. Site indices are taken modulo three, and

$$H=-t\sum_{j=1}^{3}\left(a_{j+1}^\dagger a_j+a_j^\dagger a_{j+1}\right)+V\sum_{j=1}^{3}n_jn_{j+1},\qquad n_j=a_j^\dagger a_j .$$

The assumed parameters are $t=$ 0.5 meV and $V=$ 2 meV. The translation $T$ obeys $Ta_j^\dagger T^{-1}=a_{j+1}^\dagger$ and $T|0\rangle=|0\rangle$.

1. Construct $T$ in Fock space.
2. Find the total crystal momentum and energy of every two-electron state.
3. Determine the symmetry of filled shells.
4. State when a Hamiltonian commutes with a symmetry operation.

## Solution

**1. The operator.** Let a symmetry operation $R$ act through a unitary matrix $D$:

$$Ra_q^\dagger R^{-1}=\sum_p a_p^\dagger D_{pq},\qquad R|0\rangle=|0\rangle .$$

Put $A=\ln D$ and $X=\sum_{pq}A_{pq}a_p^\dagger a_q$. Since $[X,a_q^\dagger]=\sum_p a_p^\dagger A_{pq}$, repeated commutation gives

$$e^Xa_q^\dagger e^{-X}=\sum_p a_p^\dagger(e^A)_{pq}=\sum_p a_p^\dagger D_{pq}.$$

Also $e^X|0\rangle=|0\rangle$. Products of creation operators acting on $|0\rangle$ span Fock space, so $R=e^X$.

For the ring, $D_{j+1,j}=1$ and all other elements vanish. Define

$$b_k^\dagger=\frac1{\sqrt3}\sum_{j=1}^{3}e^{ikj}a_j^\dagger,\qquad k\in\{0,q,-q\},\quad q=\frac{2\pi}{3}.$$

Then $Tb_k^\dagger T^{-1}=e^{-ik}b_k^\dagger$. Choosing $-ik$ as the logarithms of the eigenvalues gives

$$T=\exp\Big(-i\sum_k k\,b_k^\dagger b_k\Big)=\exp\Big[\theta\sum_j\left(a_{j+1}^\dagger a_j-a_j^\dagger a_{j+1}\right)\Big],\qquad \theta=\frac{2\pi}{3\sqrt3}.$$

The second form follows because $D-D^\dagger$ has eigenvalues $-2i\sin k$, and $2\theta\sin k=k$ for all three $k$. Numerically, $\theta=$ 1.209.

Thus $T=e^{-iK}$, where $K=\sum_{\text{occupied}}k$ modulo $2\pi$ is the total crystal momentum in units of $\hbar$ divided by the site spacing.

**2. Two electrons.** Use the cyclic basis $a_1^\dagger a_2^\dagger|0\rangle$, $a_2^\dagger a_3^\dagger|0\rangle$, $a_3^\dagger a_1^\dagger|0\rangle$. Translation permutes these states cyclically without a sign; call its matrix $S$. Each hop produces one of the other two states with a minus sign from reordering, and every pair of sites is adjacent. Hence

$$H_{N=2}=V+t(S+S^\dagger),\qquad E(K)=V+2t\cos K .$$

| Occupied $k$ | $K$ | $T$ | Energy | Value (meV) |
|---|---:|---:|---:|---:|
| $0,q$ | $q$ | $e^{-iq}$ | $V-t$ | 1.50 |
| $0,-q$ | $-q$ | $e^{iq}$ | $V-t$ | 1.50 |
| $q,-q$ | $0$ | $1$ | $V+2t$ | 3 |

The general statement gives the same result: the orbital energies are $-2t\cos k$, their pair sums are $-t,-t,2t$, and the interaction adds $V$.

**3. Filled shells.** Let orbitals $c_1^\dagger,\ldots,c_N^\dagger$ span an invariant subspace on which $R$ acts as the matrix $M$. Anticommutation gives

$$R\,c_1^\dagger\cdots c_N^\dagger|0\rangle=\det M\;c_1^\dagger\cdots c_N^\dagger|0\rangle .$$

For the shell $\{q,-q\}$, $\det M(T)=e^{-iq}e^{iq}=1$. Explicitly,

$$b_q^\dagger b_{-q}^\dagger=-\frac{i}{\sqrt3}\left(a_1^\dagger a_2^\dagger+a_2^\dagger a_3^\dagger+a_3^\dagger a_1^\dagger\right).$$

The reflection $P$ that exchanges $a_2^\dagger$ and $a_3^\dagger$ reverses the sign of this sum, so $\det M(P)=-1$. The singly filled shell has $K=0$ but is not totally symmetric.

Now add the second spin species, with $R$ acting on the orbital part alone. Filling the shell with both spins gives the factor $(\det M)^2$. For a real orthogonal representation $\det M=\pm1$, so the doubly filled shell is totally symmetric.

With all three sites singly filled, $T=\det D=1$, hence $K=0$. The hopping terms give zero and each of the three pairs contributes $V$, so the energy is 6 meV.

**4. Commutation.** Write a general Hamiltonian with antisymmetrised integrals $g$:

$$H=\sum_{pq}h_{pq}a_p^\dagger a_q+\frac14\sum_{pqrs}g_{pq,rs}a_p^\dagger a_q^\dagger a_sa_r .$$

Conjugation by $R$ replaces $h$ by $DhD^\dagger$ and $g$ by $(D\otimes D)g(D\otimes D)^\dagger$. The one- and two-particle matrix elements of $H$ fix $h$ and $g$, so

$$[H,R]=0\iff h=DhD^\dagger\ \text{ and }\ g=(D\otimes D)g(D\otimes D)^\dagger .$$

For a symmetry group, the integrals must therefore be totally symmetric in full; containing a totally symmetric part is insufficient.

The ring satisfies the condition for $T$: $h=-t(D+D^\dagger)$ commutes with $D$, and translation permutes the interaction terms.

Adding $\Delta n_1$, with assumed $\Delta=$ 0.3 meV, breaks it. The average of this term over the three translations is $(\Delta/3)\sum_jn_j$, a nonzero invariant part. Yet its matrix elements between different $k$ have magnitude $\Delta/3=$ 0.100 meV, so it mixes crystal momenta and $[H+\Delta n_1,T]\ne0$.